# How do I freeze the core in AFQMC when the integrals are stored as Cholesky vectors?

I have the one-electron matrix $h$ and the Cholesky vectors $L^\gamma$ of the two-electron integrals for a copper atom, in an orthonormal orbital basis. I want to run auxiliary-field quantum Monte Carlo (AFQMC) twice: once with 1s2s2p frozen and 3s3p active, and once with 3s3p frozen as well.

What Hamiltonian should each run receive? Can I just delete the core rows and columns of each $L^\gamma$? Can I do the same with the one-body term that appears when the interaction is written as a sum of squares? And can the two total energies be compared?

---

## Answer

Delete the core rows and columns of the Cholesky vectors, but first use them to build a constant $E_{\rm core}$ and an effective one-body matrix $h^{\rm eff}$. The one-body term that comes from writing the interaction as squares has to be recomputed from the shortened vectors. With $E_{\rm core}$ included, the two ground-state energies are on one scale, and the smaller core gives the lower or equal one.

### 1. Premises

1. The electrons are nonrelativistic and the nuclei are fixed. Hartree atomic units are used, and the constant repulsion between nuclei is left out.
2. The basis is a finite set of real, orthonormal spatial orbitals $\phi_i$, the same for both spins $\sigma,\tau$. It is divided into a core set $C$ of $n_c$ orbitals, labelled $c,d$, and an active set $A$, labelled $p,q,r,s,t$. The labels $i,j,k,l$ run over both sets.
3. The $N$-electron state is restricted to the subspace in which each core orbital is doubly occupied. This restriction is the frozen-core approximation.

The orbitals are not assumed to solve the Hartree–Fock equations. With $h_{ij}$ the matrix of the kinetic energy plus the nuclear attraction, and with two-electron integrals in chemists' notation,

$$(ij|kl)=\iint\frac{\phi_i(\mathbf r)\phi_j(\mathbf r)\,\phi_k(\mathbf r')\phi_l(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r',$$

the Hamiltonian is

$$\hat H=\sum_{ij}h_{ij}\hat E_{ij}+\frac12\sum_{ijkl}(ij|kl)\sum_{\sigma\tau}a^\dagger_{i\sigma}a^\dagger_{k\tau}a_{l\tau}a_{j\sigma},\tag{1}$$

where $\hat E_{ij}=\sum_\sigma a^\dagger_{i\sigma}a_{j\sigma}$. The integrals are unchanged by $i\leftrightarrow j$, by $k\leftrightarrow l$ and by exchange of the two pairs.

### 2. Which terms survive

Each state allowed by premise 3 can be written as $\hat C^\dagger|\psi\rangle$, where

$$\hat C^\dagger=\prod_c a^\dagger_{c\uparrow}a^\dagger_{c\downarrow}$$

and $|\psi\rangle$ holds $N-2n_c$ electrons in active orbitals and none in the core. The map $|\psi\rangle\mapsto\hat C^\dagger|\psi\rangle$ preserves scalar products. Since $\hat C^\dagger$ contains an even number of fermion operators, it commutes with each active operator. Define the frozen-core Hamiltonian $\hat H_A$ by

$$\langle\psi'|\hat H_A|\psi\rangle=\langle\psi'|\hat C\,\hat H\,\hat C^\dagger|\psi\rangle\tag{2}$$

for all active states $\psi,\psi'$. By the Rayleigh–Ritz principle, its lowest eigenvalue is the lowest energy attainable under premise 3.

A string of creation and annihilation operators changes the occupation of each spin orbital by a definite amount. The core is full on both sides of (2), so a string contributes nothing unless it creates each core spin orbital as often as it annihilates it. In a surviving string, anticommute the core operators to the left. Their number is even, and the matrix element factorises into an active matrix element and an expectation value in the filled core. The two expectation values needed are

$$\begin{aligned}\langle a^\dagger_{c\sigma}a_{d\tau}\rangle&=\delta_{cd}\delta_{\sigma\tau},\\ \langle a^\dagger_{c\sigma}a^\dagger_{d\tau}a_{d'\tau}a_{c'\sigma}\rangle&=\delta_{cc'}\delta_{dd'}-\delta_{\sigma\tau}\delta_{cd'}\delta_{dc'}.\end{aligned}\tag{3}$$

The second line lists the two ways of refilling two holes. The crossed way requires equal spins and costs one anticommutation.

### 3. Projecting the Hamiltonian

**One-body term.** Terms with one core and one active index change a core occupation and drop out. By (3), the rest gives

$$2\sum_c h_{cc}+\sum_{pq}h_{pq}\hat E_{pq}.$$

**Two-body term with no core index.** It passes through unchanged.

**Two-body term with one or three core indices.** The numbers of core creators and core annihilators differ, so it drops out. The same holds for two core indices that are both creators or both annihilators.

**Two-body term with one core creator and one core annihilator.** The creator is $i$ or $k$, the annihilator is $j$ or $l$, and both must refer to the same orbital $c$. That leaves four placements.

- For $i=j=c$, the string is $a^\dagger_{c\sigma}a^\dagger_{p\tau}a_{q\tau}a_{c\sigma}=a^\dagger_{c\sigma}a_{c\sigma}\,a^\dagger_{p\tau}a_{q\tau}$. The free sum over $\sigma$ gives a factor 2, which cancels the prefactor $\tfrac12$. The contribution is $(cc|pq)\hat E_{pq}$.
- For $k=l=c$, the two electrons exchange roles, and the contribution is $(pq|cc)\hat E_{pq}$.
- For $i=l=c$, the string is $a^\dagger_{c\sigma}a^\dagger_{p\tau}a_{c\tau}a_{q\sigma}=-a^\dagger_{c\sigma}a_{c\tau}\,a^\dagger_{p\tau}a_{q\sigma}$. Now (3) forces $\sigma=\tau$, so no factor 2 arises. The contribution is $-\tfrac12(cq|pc)\hat E_{pq}$.
- For $j=k=c$, the string is $a^\dagger_{p\sigma}a^\dagger_{c\tau}a_{q\tau}a_{c\sigma}=-a^\dagger_{c\tau}a_{c\sigma}\,a^\dagger_{p\sigma}a_{q\tau}$. The contribution is $-\tfrac12(pc|cq)\hat E_{pq}$.

By the symmetry of the integrals, the four add up to $[2(pq|cc)-(pc|cq)]\hat E_{pq}$, summed over $c$, $p$ and $q$.

**Two-body term with four core indices.** The second line of (3) gives

$$\frac12\sum_{cd}\sum_{\sigma\tau}\big[(cc|dd)-\delta_{\sigma\tau}(cd|dc)\big]=\sum_{cd}\big[2(cc|dd)-(cd|dc)\big],$$

because there are four spin combinations, two of them with equal spins.

Collecting the pieces gives the frozen-core Hamiltonian:

$$\hat H_A=E_{\rm core}+\sum_{pq}h^{\rm eff}_{pq}\hat E_{pq}+\frac12\sum_{pqrs}(pq|rs)\sum_{\sigma\tau}a^\dagger_{p\sigma}a^\dagger_{r\tau}a_{s\tau}a_{q\sigma},\tag{4}$$

$$\boxed{h^{\rm eff}_{pq}=h_{pq}+\sum_c\big[2(pq|cc)-(pc|cq)\big]}\tag{5}$$

$$\boxed{E_{\rm core}=2\sum_c h_{cc}+\sum_{cd}\big[2(cc|dd)-(cd|dc)\big]}\tag{6}$$

The double sum in (6) runs over all ordered pairs, including $c=d$. For a single core orbital it reduces to $(cc|cc)$, the repulsion of its two electrons.

### 4. The Cholesky vectors

Regard $(ij|kl)$ as a matrix with row index $ij$ and column index $kl$. For real coefficients $x_{ij}$, put $\rho=\sum_{ij}x_{ij}\phi_i\phi_j$, with Fourier transform $\tilde\rho$. Then

$$\sum_{ijkl}x_{ij}(ij|kl)x_{kl}=\int\frac{d^3g}{(2\pi)^3}\,\frac{4\pi}{g^2}\,|\tilde\rho(\mathbf g)|^2\ge0,$$

so the matrix is positive semidefinite.

A step of the pivoted Cholesky decomposition takes the column of the current residual that has the largest diagonal element, divides it by the square root of that element, and subtracts the outer product of the resulting vector. Each vector $L^\gamma_{ij}$ is real and symmetric in $i,j$, because the columns are. Each residual $\Delta$ is a Schur complement, padded with zeros, and hence positive semidefinite. If the steps stop when no diagonal element exceeds a threshold $\delta$, the Cauchy–Schwarz inequality gives

$$(ij|kl)=\sum_\gamma L^\gamma_{ij}L^\gamma_{kl}+\Delta_{ij,kl},\qquad|\Delta_{ij,kl}|\le\sqrt{\Delta_{ij,ij}\Delta_{kl,kl}}\le\delta.\tag{7}$$

Equation (7) holds element by element, so it holds when all four indices are active. Those are the integrals in the two-body term of (4). **The vectors restricted to the active orbitals therefore factorise the active interaction with the same error bound $\delta$.** They need not be triangular or linearly independent, and nothing below uses either property.

Write each vector as a symmetric matrix in blocks, and define

$$L^\gamma=\begin{pmatrix}L^\gamma_{CC}&L^\gamma_{CA}\\ L^\gamma_{AC}&L^\gamma_{AA}\end{pmatrix},\qquad \ell_\gamma=\operatorname{tr}L^\gamma_{CC},\qquad K^\gamma=L^\gamma_{AC}L^\gamma_{CA}.$$

Inserting (7) without $\Delta$ into (5) and (6) gives

$$\begin{aligned}h^{\rm eff}&=h_{AA}+\sum_\gamma\big(2\ell_\gamma L^\gamma_{AA}-K^\gamma\big),\\ E_{\rm core}&=2\operatorname{tr}h_{CC}+\sum_\gamma\big[2\ell_\gamma^2-\operatorname{tr}(L^\gamma_{CC})^2\big].\end{aligned}\tag{8}$$

The core–core and core–active blocks both enter (8), which is why they must be used before they are deleted. By the triangle inequality, dropping $\Delta$ changes an element of $h^{\rm eff}$ by at most $3n_c\delta$ and changes $E_{\rm core}$ by at most $3n_c^2\delta$. From here on, the integrals are taken to be the factorised ones.

### 5. The form that AFQMC propagates

For a matrix $X$, let $\hat E[X]=\sum_{ij}X_{ij}\hat E_{ij}$, summed over the indices that $X$ carries. The anticommutation relations give

$$\sum_{\sigma\tau}a^\dagger_{p\sigma}a^\dagger_{r\tau}a_{s\tau}a_{q\sigma}=\hat E_{pq}\hat E_{rs}-\delta_{qr}\hat E_{ps}.$$

With this identity, (4) becomes

$$\boxed{\hat H_A=E_{\rm core}+\hat E[T]+\frac12\sum_\gamma\hat E[L^\gamma_{AA}]^2,\qquad T=h^{\rm eff}-\frac12\sum_\gamma(L^\gamma_{AA})^2}\tag{9}$$

The last term of $T$ is the ordering term, and its internal index runs over active orbitals. The same steps applied to (1) give the ordering term $-\tfrac12\sum_\gamma(L^\gamma)^2$, whose active block contains

$$\big[(L^\gamma)^2\big]_{AA}=(L^\gamma_{AA})^2+K^\gamma.$$

If you cut the full ordering term down to its active block and add it to $h^{\rm eff}$, you therefore add to $\hat H_A$ the spurious operator

$$-\tfrac12\hat E[K],\qquad K_{pq}=\sum_\gamma K^\gamma_{pq}=\sum_c(pc|cq).\tag{10}$$

Each $K^\gamma$ is a matrix times its transpose, so $K$ is positive semidefinite. This mistake lowers each energy expectation value or leaves it unchanged.

**A second route to (9).** Project the sum-of-squares form of (1) directly, one $\gamma$ at a time, with the label $\gamma$ suppressed. Acting on a state with a full core, $\hat E[L]$ gives two parts. One stays in the subspace and equals $2\ell+\hat E[L_{AA}]$. The other, $\sum_{pc\sigma}L_{pc}a^\dagger_{p\sigma}a_{c\sigma}$, makes a core hole, which the second factor of $\hat E[L]$ must refill. Using $a_{q\sigma}a^\dagger_{p\sigma}=\delta_{pq}-a^\dagger_{p\sigma}a_{q\sigma}$ for that return step, the projections in the sense of (2) are

$$\begin{aligned}\tfrac12\hat E[L]^2&\to\tfrac12\big(2\ell+\hat E[L_{AA}]\big)^2+\operatorname{tr}K-\tfrac12\hat E[K],\\ -\tfrac12\hat E[L^2]&\to-\operatorname{tr}L_{CC}^2-\operatorname{tr}K-\tfrac12\hat E[L_{AA}^2]-\tfrac12\hat E[K].\end{aligned}$$

The traces of $K$ cancel, and the sum reproduces the interaction terms of (8) and (9). Half of the core exchange comes from the square and half from the ordering term. The mistake (10) counts the second half twice.

**The propagator.** For a Hermitian operator $\hat v$ and a time step $\epsilon>0$, the Gaussian integral applied to each eigenvalue gives the Hubbard–Stratonovich identity

$$e^{-\epsilon\hat v^2/2}=\int\frac{dx}{\sqrt{2\pi}}\,e^{-x^2/2}\,e^{\mathrm ix\sqrt\epsilon\,\hat v}.$$

Splitting the exponential of (9) into factors, which is correct through first order in $\epsilon$, then gives

$$e^{-\epsilon\hat H_A}=e^{-\epsilon E_{\rm core}}\,e^{-\epsilon\hat E[T]}\prod_\gamma\int\frac{dx_\gamma}{\sqrt{2\pi}}\,e^{-x_\gamma^2/2}\,e^{\mathrm ix_\gamma\sqrt\epsilon\,\hat E[L^\gamma_{AA}]}+O(\epsilon^2).$$

For fixed fields $x_\gamma$, each operator factor is the exponential of a one-body operator on the active orbitals. By Thouless's theorem it maps a Slater determinant to a Slater determinant. A walker is thus a determinant of $N-2n_c$ electrons with no core rows. The constant $E_{\rm core}$ multiplies all weights equally and adds to the energy.

### 6. Comparing two cores

Let the small core be $C_1$ and the large core be $C_1\cup C_2$, with the same orbitals and integrals. The sum in (5) is additive over core orbitals. The double sum in (6) splits into a $C_1$ part, a $C_2$ part and two equal mixed parts. The mixed parts turn $h_{cc}$ into the small-core $h^{\rm eff}_{cc}$ for $c\in C_2$:

$$E_{\rm core}^{\rm large}=E_{\rm core}^{\rm small}+2\sum_{c\in C_2}h^{\rm eff,small}_{cc}+\sum_{c,d\in C_2}\big[2(cc|dd)-(cd|dc)\big].\tag{11}$$

Freezing in two stages is therefore the same as freezing at once.

By (2), a state with the large core filled has the same energy expectation value under both frozen-core Hamiltonians. The large-core subspace lies inside the small-core subspace, which lies inside the full space. The Rayleigh–Ritz principle then orders the lowest eigenvalues:

$$E_0^{\rm full}\le E_0^{\rm small}\le E_0^{\rm large}.\tag{12}$$

For an atom, let the core sets and the active sets consist of complete shells, and let the factorised integrals keep the spherical symmetry, as they do for $\delta=0$. The Hamiltonian and the projections then commute with orbital angular momentum and spin, and the ordering (12) holds separately for each term symmetry.

### 7. Copper with and without 3s3p in the active space

Take a model atom with nuclear charge $Z$ = 29 and the 15 orbitals of the shells 1s, 2s, 2p, 3s, 3p, 3d and 4s. Each orbital is a real spherical harmonic times $P_\mu(r)/r$, where $\mu$ labels the shell. The radial functions are made from $r^ne^{-\zeta r}$, with $n$ the principal quantum number, by Gram–Schmidt orthonormalisation within each angular momentum $l$, in order of increasing $n$. The exponents are assumed parameters, so the results belong to this model.

| Shell | 1s | 2s | 2p | 3s | 3p | 3d | 4s |
|---|---|---|---|---|---|---|---|
| Assumed $\zeta$ (1/bohr) | 28 | 10 | 12 | 5 | 5 | 4 | 1.5 |

**Integrals.** Take $\delta=0$. For shells $\mu,\kappa$ of the same $l$, the one-electron integrals are

$$h_{\mu\kappa}=\int_0^\infty\Big[\frac12\frac{dP_\mu}{dr}\frac{dP_\kappa}{dr}+\Big(\frac{l(l+1)}{2r^2}-\frac Zr\Big)P_\mu P_\kappa\Big]dr.$$

With $r_<$ and $r_>$ the smaller and larger of $r$ and $r'$, the radial two-electron integrals for any four shells are

$$R^\lambda(\mu\kappa;\nu\eta)=\iint P_\mu(r)P_\kappa(r)\,\frac{r_<^\lambda}{r_>^{\lambda+1}}\,P_\nu(r')P_\eta(r')\,dr\,dr'.$$

Insert the multipole expansion of $1/|\mathbf r-\mathbf r'|$ into (5), and sum over a filled shell $\nu$ of $g_\nu=2(2l_\nu+1)$ electrons with the addition theorem of spherical harmonics. The shell connects orbitals of equal $l$ and equal angular function, and contributes $g_\nu U^\nu_{\mu\kappa}$, where

$$U^\nu_{\mu\kappa}=R^0(\mu\kappa;\nu\nu)-\frac12\sum_\lambda\begin{pmatrix}l&\lambda&l_\nu\\0&0&0\end{pmatrix}^2R^\lambda(\mu\nu;\kappa\nu)$$

and the bracket is a Wigner $3j$ symbol. Equations (5) and (6) become

$$h^{\rm eff}_{\mu\kappa}=h_{\mu\kappa}+\sum_{\nu\in C}g_\nu U^\nu_{\mu\kappa},\qquad E_{\rm core}=\sum_{\mu\in C}g_\mu h_{\mu\mu}+\frac12\sum_{\mu,\nu\in C}g_\mu g_\nu U^\nu_{\mu\mu}.$$

**The reference determinant.** Let $D$ be the determinant with one 4s electron and all other shells filled, the configuration 3d¹⁰4s¹. With shell occupations $n_\mu$, its energy is $E_D=E_{\rm core}+E_1+E_2$, where

$$E_1=\sum_{\mu\in A}n_\mu h^{\rm eff}_{\mu\mu},\qquad E_2=\frac12\sum_{\mu,\nu\in A}n_\mu n_\nu U^\nu_{\mu\mu}-\frac12U^{4s}_{4s,4s}.$$

The last term removes the interaction of the single 4s electron with itself from the double sum.

**The eigenvalues.** The 15 orbitals can hold 30 electrons, so the neutral atom has one hole. Let $|F\rangle$ be the state with all active orbitals filled. No other active state has its electron number, so it is an eigenstate of $\hat H_A$, with an energy $E_F$. From (4),

$$[\hat H_A,a_{q\sigma}]=-\sum_r h^{\rm eff}_{qr}a_{r\sigma}-\sum_{rst}(qt|rs)\hat E_{rs}a_{t\sigma}.$$

Applying (3) to the filled active orbitals gives the Hamiltonian matrix of the one-hole states:

$$\langle F|a^\dagger_{p\sigma}\hat H_Aa_{q\sigma}|F\rangle=E_F\delta_{pq}-f_{pq},\qquad f_{pq}=h^{\rm eff}_{pq}+\sum_r\big[2(pq|rr)-(pr|rq)\big].$$

By section 6, $E_F$ and the elements of $f$ common to both active spaces do not depend on which core is chosen.

A $^2S$ state has its hole in an s orbital. With 3s3p frozen, the hole must be in 4s, and the energy is $E_F-f_{4s,4s}=E_D$. With 3s3p active, the hole can be in 3s or 4s, and the lowest energy is $E_F$ minus the larger eigenvalue of that $2\times2$ block of $f$. It lies below $E_D$ by

$$\Delta E=\sqrt{\tfrac14\big(f_{4s,4s}-f_{3s,3s}\big)^2+f_{3s,4s}^2}-\tfrac12\big(f_{4s,4s}-f_{3s,3s}\big).$$

The model gives $f_{4s,4s}-f_{3s,3s}$ = 4.41 hartree and $|f_{3s,4s}|$ = 0.0239 hartree. The energies in the table are in hartree.

| Quantity | 3s3p active | 3s3p frozen |
|---|---|---|
| Core orbitals | 5 | 9 |
| Active orbitals | 10 | 6 |
| Active electrons | 19 | 11 |
| $h^{\rm eff}_{3d,3d}$ | -17.4564 | -9.0433 |
| $h^{\rm eff}_{4s,4s}$ | -6.8186 | -3.8548 |
| $E_{\rm core}$ | -1439.5045 | -1585.4238 |
| $E_1$ | -359.3688 | -94.2882 |
| $E_2$ | 168.0314 | 48.8700 |
| $E_D$ | -1630.8419 | -1630.8419 |
| Lowest $^2S$ energy | -1630.8421 | -1630.8419 |
| Shift of $E_D$ under the mistake (10) | -1.3442 | -2.9090 |

Freezing 3s3p lowers $E_{\rm core}$ by 145.9193 hartree, as given by (11). The active energy $E_1+E_2$ rises by the same amount, so $E_D$ is the same in both columns.

Making 3s3p active lowers the lowest $^2S$ eigenvalue by $\Delta E$ = 0.00353 eV, in agreement with (12). A one-hole state of definite spin projection is a single determinant with its hole in a rotated orbital, so in this model the gain is a relaxation of the 3s and 4s orbitals into each other.

Carrying over the full ordering term would shift $E_D$ by −36.6 eV with 3s3p active and by −79.2 eV with 3s3p frozen. Both shifts are larger in magnitude than the difference $\Delta E$ between the lowest $^2S$ energies of the two correctly built Hamiltonians.